# The Two-Dimensional Elliott Absorption Edge for a Coulomb-Bound Pair

## The decision at the band edge

An absorption spectrum with excitons is a sum of discrete peaks and a continuum. The peaks crowd together below the band edge without end, so an implementation must decide where to stop listing them, what to put in the remaining interval, and how high to start the continuum. In two dimensions with a $1/r$ attraction, the answer is a plateau at twice the free-pair absorption. If the $N$ lowest peaks are kept, the plateau starts at $-1/N^2$ excitonic Rydbergs. A closed formula for the broadened spectrum avoids the cut altogether. Both results follow below, with the conditions under which the number 2 changes.

## From the optical transition to the density at contact

Consider a sheet with isotropic parabolic bands, reduced mass $\mu$, an empty conduction band and an interband momentum matrix element $p$ along the polarization that does not depend on $\mathbf k$. Electron-hole exchange is neglected. Light carries negligible in-plane momentum, so it creates $p\sum_{\mathbf k}c^\dagger_{\mathbf k}v_{\mathbf k}|0\rangle$. A pair state and its envelope are

$$|\lambda\rangle=\sum_{\mathbf k}b_\lambda(\mathbf k)\,c^\dagger_{\mathbf k}v_{\mathbf k}|0\rangle,\qquad
\phi_\lambda(\mathbf r)=\frac{1}{\sqrt{\mathcal S}}\sum_{\mathbf k}b_\lambda(\mathbf k)e^{i\mathbf k\cdot\mathbf r},$$

where $\mathcal S$ is the area. The matrix element is $p\sum_{\mathbf k}b^*_\lambda=p\sqrt{\mathcal S}\,\phi^*_\lambda(0)$: the pair is created at zero separation.

For a vector potential $A_0\cos\omega t$, the absorbing half of the coupling $(e/m_0)\mathbf A\cdot\mathbf p$ has amplitude $eA_0p/2m_0$. With $g$ independent spin transitions, the golden rule gives the rate per area

$$W=\frac{2\pi}{\hbar}\,g\left(\frac{eA_0}{2m_0}\right)^2|p|^2\sum_\lambda|\phi_\lambda(0)|^2\,\delta(E_g+E_\lambda-\hbar\omega).$$

The incident intensity in a medium of refractive index $n_r$ is $I=\tfrac12\varepsilon_0n_rc\,\omega^2A_0^2$. The absorbed fraction, when small, is therefore

$$\frac{\hbar\omega W}{I}=\frac{g\pi e^2|p|^2}{\varepsilon_0n_rc\,m_0^2\,\omega}\sum_\lambda|\phi_\lambda(0)|^2\,\delta(E_g+E_\lambda-\hbar\omega).$$

For free pairs the sum is $\int\frac{d^2k}{(2\pi)^2}\,\delta(\hbar^2k^2/2\mu-\epsilon)=\mu/2\pi\hbar^2$. Using $e^2/\varepsilon_0c=4\pi\hbar\alpha$, with $\alpha$ the fine-structure constant, the free step is

$$f_0=\frac{2\pi g\alpha|p|^2\mu}{n_rm_0^2\hbar\omega}.$$

The slow factor $1/\omega$ is held at its band-edge value.

Now let the attraction be $-e^2/4\pi\varepsilon_0\varepsilon r$ at every $r$. Lengths are measured in $a_x=4\pi\varepsilon_0\varepsilon\hbar^2/\mu e^2$ and energies $E=\hbar\omega-E_g$ in $\mathrm{Ry}=\hbar^2/2\mu a_x^2$. The free density $\mu/2\pi\hbar^2$ becomes $1/4\pi$, so the absorption divided by $f_0$ is

$$F(E)=4\pi\sum_\lambda|\phi_\lambda(0)|^2\,\delta(E-E_\lambda).$$

States with angular momentum vanish at the origin. The remaining ones obey

$$-\phi''-\frac{\phi'}{r}-\frac2r\phi=E\phi .\tag{1}$$

## Bound peaks

Set $E=-1/\nu^2$, $x=2r/\nu$ and $\phi=e^{-x/2}f(x)$. Then

$$\phi'=\frac2\nu e^{-x/2}\left(f'-\frac f2\right),\qquad \phi''=\frac4{\nu^2}e^{-x/2}\left(f''-f'+\frac f4\right).$$

Inserting these in (1) and multiplying by $-\nu^2xe^{x/2}/4$ gives

$$xf''+(1-x)f'+\left(\nu-\tfrac12\right)f=0.\tag{2}$$

The regular solution grows as $e^x$ unless its series ends, which requires $\nu-\tfrac12=n=0,1,2,\dots$ Then $f$ is the Laguerre polynomial $L_n$. From $xL_n=(2n+1)L_n-(n+1)L_{n+1}-nL_{n-1}$ and orthonormality with weight $e^{-x}$,

$$2\pi\int_0^\infty r\phi^2dr=2\pi\frac{\nu^2}{4}\int_0^\infty xe^{-x}L_n^2\,dx=\frac{\pi\nu^2}{2}(2n+1)=\pi\nu^3 .$$

Since $L_n(0)=1$, the normalized density at the origin is $1/\pi\nu^3$, and

$$E_n=-\frac1{\nu_n^2},\qquad w_n=\frac4{\nu_n^3},\qquad \nu_n=n+\tfrac12 ,$$

where $w_n$ is the weight of the peak in $F$. Treating $n$ as continuous, the local spacing is $dE/dn=2/\nu^3$. Weight divided by spacing is 2 for every $n$.

## Continuum

For $E=k^2$, put $\phi=e^{-ikr}f(x)$ with $x=2ikr$. This is the previous substitution with $1/\nu=ik$, so (2) holds with $\nu=-i/k$. Its regular solution is ${}_1F_1(s;1;x)$ with $s=\tfrac12+i/k$ and $\phi(0)=1$. At large $|x|$,

$${}_1F_1(s;1;x)\to\frac{(-x)^{-s}}{\Gamma(1-s)}+\frac{e^xx^{s-1}}{\Gamma(s)} .$$

Here $1-s=s^*$, and after multiplication by $e^{-ikr}$ the two terms are complex conjugates. With $-x=2kr\,e^{-i\pi/2}$, the modulus of the power is $|(-x)^{-s}|=(2kr)^{-1/2}e^{-\pi/2k}$. Hence $\sqrt r\,\phi$ oscillates with squared amplitude

$$\frac{4e^{-\pi/k}}{2k\,|\Gamma(\frac12+i/k)|^2}=\frac{2}{\pi k}\,e^{-\pi/k}\cosh\frac\pi k ,$$

because $|\Gamma(\tfrac12+iy)|^2=\pi/\cosh\pi y$. The free solution $J_0(kr)$, also equal to 1 at the origin, has $2/\pi k$. In a large box the distant region fixes both normalization and level density, so properly normalized states have equal distant amplitudes. The enhancement at the origin is the inverse ratio of the squared amplitudes:

$$S(E)=\frac{e^{\pi/k}}{\cosh(\pi/k)}=\frac{2}{1+e^{-2\pi/\sqrt E}} .\tag{3}$$

As $E\to0^+$, $S-2=-2/(e^{2\pi/\sqrt E}+1)$. This vanishes faster than any power of $E$, so the curve leaves the edge flat. Far above the edge, $S=1+\tanh(\pi/\sqrt E)\approx1+\pi/\sqrt E$. The return to free absorption is slow: $S$ is 1.996 at 1 Ry, 1.76 at 10 Ry and still 1.30 at 100 Ry.

## Why the two sides meet

The edge value also follows from a calculation that treats both sides together. At $E=0$ the regular solution of (1) is $\phi=J_0(\sqrt{8r})$. For $r\gg1$ the semiclassical form applies,

$$\sqrt r\,\phi=\frac{C}{\sqrt q}\cos\theta,\qquad \theta'=q=\sqrt{E+2/r},$$

since at $E=0$ the ratio $|q'|/q^2=1/\sqrt{8r}$ is small. The squared amplitude of $\sqrt r\,J_0(\sqrt{8r})$ is $2r/(\pi\sqrt{8r})=\sqrt r/(\sqrt2\,\pi)$. Multiplying by $q=\sqrt{2/r}$ gives $C^2=1/\pi$. Just above the edge this constant is carried outward to where $q=k$; a free pair has $C^2=2/\pi$. Therefore

$$S(0^+)=\frac{2/\pi}{C^2}=2 .$$

Just below the edge, the same inner solution belongs to a bound state. Averaging $\cos^2\theta$ to $\tfrac12$, its norm is

$$2\pi\int r\phi^2dr\approx\pi C^2\int\frac{dr}{q} .$$

The quantization condition is $\int q\,dr=\pi(n+\text{const})$. Its energy derivative gives $\int dr/q=2\pi\,dn/dE$; the energy dependence of the inner phase is negligible because $dn/dE$ diverges at the edge. Hence $|\phi_n(0)|^2=[2\pi^2C^2\,dn/dE]^{-1}$, and

$$w_n\frac{dn}{dE}=\frac{4\pi}{2\pi^2C^2}=\frac{2/\pi}{C^2}=S(0^+).\tag{4}$$

The joining thus needs an attractive tail that falls more slowly than $1/r^2$, which supplies the dense series; the Coulomb tail is of this kind. The value 2 found here also rests on the Coulomb form near the origin, because that region affects $C$.

## Finite averages and where to cut the series

A histogram with a finite cell does not show 2 at once. For the cell from $-1/n^2$ to $-1/(n+1)^2$, with $n\ge1$, the width is $2\nu/(\nu^2-\tfrac14)^2$, so

$$\frac{w_n}{\text{width}}=2\left(1-\frac1{4\nu^2}\right)^2 .$$

This is 1.58 for $n=1$ and 1.97 for $n=5$. The deficit comes from the finite cell; the local ratio is still 2.

For a truncated series, the strength left out after peaks $0,\dots,N-1$ follows from the midpoint rule with $h(y)=4/y^3$:

$$\sum_{n\ge N}h(n+\tfrac12)=\int_N^\infty h\,dy+\frac{h'(N)}{24}+\dots=\frac2{N^2}-\frac1{2N^4}+\dots$$

A plateau of height 2 from $-1/N^2$ to 0 therefore replaces the missing peaks with a relative excess of about $1/4N^2$ in their strength. The direct sum divided by $1/N^2$ is 1.890 for $N=2$ and 1.995 for $N=10$, so the excesses are 5.8% and 0.25%. The replacement suits a spectrum whose broadening hides the omitted peaks.

## One formula for the broadened spectrum

Let every state have a Lorentzian profile of half width $\gamma$ at half maximum, in Ry. Put $z=E+i\gamma$ and $\nu=(-z)^{-1/2}$, with the principal root, so that $\mathrm{Re}(1/\nu)>0$. The Green function defined by $(-\nabla^2-2/r-z)G=\delta(\mathbf r)$ must decay at infinity and behave as $-\ln r/2\pi$ at the origin. Equation (2) has the decaying solution $U(\tfrac12-\nu,1,x)$, the second confluent hypergeometric function, and near $x=0$

$$\Gamma(\tfrac12-\nu)\,U(\tfrac12-\nu,1,x)\to-\ln x-\psi(\tfrac12-\nu)-2\gamma_E ,$$

where $\psi$ is the digamma function and $\gamma_E$ Euler's constant. The logarithm fixes the factor:

$$G=\frac1{2\pi}\Gamma(\tfrac12-\nu)\,e^{-r/\nu}\,U(\tfrac12-\nu,1,2r/\nu).$$

The divergent part at the origin is real. What remains is $\mathrm{Im}\,G(0)=\frac1{2\pi}\mathrm{Im}[\ln\nu-\psi(\tfrac12-\nu)]$. The expansion $G(0)=\sum_\lambda|\phi_\lambda(0)|^2/(E_\lambda-z)$ shows that $\mathrm{Im}\,G(0)/\pi$ is the broadened density at the origin. Multiplying by $4\pi$,

$$F_\gamma(E)=\frac2\pi\,\mathrm{Im}\left[\ln\nu-\psi\left(\tfrac12-\nu\right)\right].\tag{5}$$

For $\gamma\to0$ and $E=k^2>0$, the root gives $\nu=i/k$. With $\mathrm{Im}\,\psi(\tfrac12-iy)=-\tfrac\pi2\tanh\pi y$, (5) becomes $1+\tanh(\pi/k)$, which is (3). For $E<0$ the poles of $\psi$ lie at $\nu=n+\tfrac12$, the bound levels.

Near the edge $|\nu|$ is large. Use the reflection $\psi(\tfrac12-\nu)=\psi(\tfrac12+\nu)-\pi\tan\pi\nu$ and the expansion $\psi(\tfrac12+\nu)=\ln\nu+1/24\nu^2+\dots$ Since $1/\nu^2=-z$,

$$F_\gamma\approx\frac{\gamma}{12\pi}+2\,\mathrm{Im}\tan\pi\nu\approx2+\frac\gamma{12\pi}-4\cos(2\pi\,\mathrm{Re}\,\nu)\,e^{-2\pi\,\mathrm{Im}\,\nu}.\tag{6}$$

The last form requires $e^{-2\pi\,\mathrm{Im}\,\nu}\ll1$. The plateau $2+\gamma/12\pi$ holds on both sides of $E=0$, which is the precise sense of smooth joining: the unbroadened peaks themselves never form a smooth curve. The exponential term describes the ripple below the edge only. Above the edge the expansion of $\psi$ drops a term of the same size: for $\gamma\to0$, (6) gives $2-4e^{-2\pi/k}$, whereas (3) gives $2-2e^{-2\pi/k}$. The departure from the plateau there should be taken from (5).

Below the edge, with $\gamma\ll|E|$, $\mathrm{Im}\,\nu\approx\gamma/2|E|^{3/2}$. The local spacing is $D=2|E|^{3/2}$, so the ripple has amplitude $4e^{-2\pi\gamma/D}$. At $\gamma=D$ this is 0.4% of the plateau. For $\gamma=0.05$ Ry, (5) gives 1.956 at $-0.1$ Ry and 2.001 at both 0 and $+0.1$ Ry.

## Example: a quantum well about 10 nm wide

Take $\mu=0.05\,m_0$, $\varepsilon=13$, $E_g=1.5$ eV, $n_r=3.6$ and $g=2$. For heavy holes $|p|^2/m_0$ is one quarter of the Kane energy, taken as 25 eV. Then

$$\mathrm{Ry}=13.606\ \mathrm{eV}\times\frac{0.05}{13^2}=4.03\ \mathrm{meV},\qquad a_x=0.0529\ \mathrm{nm}\times\frac{13}{0.05}=13.8\ \mathrm{nm},$$

$$f_0=\frac{2\pi\times2\times6.25\times0.05}{137.04\times3.6\times1.5}=0.53\% .$$

The unbroadened continuum therefore starts at 1.06% absorption. The lowest peak lies at $-4$ Ry $=-16.1$ meV, and its area is $32\times4.03\ \mathrm{meV}\times0.0053=0.68$ meV. The next peak, at $-1.8$ meV, has an area of 0.025 meV.

A half width of 4 meV, a rough room-temperature value, is 0.99 Ry. Equation (5) then gives 5.5% at the lowest peak, 0.99% at $-4.0$ meV and 1.08% at the edge. The higher peaks are no longer resolved, but these values depend on the line shape: the Lorentzian tail of the lowest peak supplies about 54% of the absorption at $-4.0$ meV and 29% at the edge. A Gaussian of the same half width would give 8.0%, 0.45% and 0.91% at the three energies. If the measured line is such a Gaussian, (5) is too low within about 6 meV of the lowest peak and too high from there to the edge. The last form of (6) fails at the lowest peak, where $e^{-2\pi\,\mathrm{Im}\,\nu}\approx0.69$ is not small, so (5) should be evaluated directly there. At the peak, the field radiated by the sheet also matters: for an in-phase response $f$ the absorbed fraction is $f/(1+f/2)^2$, which lowers 5.5% to 5.2%.

## How far a real well departs from this

The parameters are in the rough range of GaAs wells, but a 10 nm well is not thin compared with $a_x$. Averaging the Coulomb attraction over the lowest electron and hole densities between infinite barriers, with all other parameters held fixed, lowers the binding from 16.1 to 9.5 meV and the lowest weight from 32 to 10.1 Ry. The edge factor falls from 2 to 1.38. The bound side follows it: $w_5/(2|E_5|^{3/2})$, the local average for $n=5$, is 1.385 in a basis of 50 functions, whose weights are about 0.4% too high; the converged value is 1.380, in agreement with (4). For such a well, finite thickness is a large correction to the plateau: a height fixed at 2 would be 45% too high relative to this model.

Other effects limit the use of the formula:

- **Dielectric constant.** Using 11, a rough high-frequency value, in the ideal sheet raises the binding to 22.5 meV. This is the extreme case of no lattice screening at any distance, and a uniform change of $\varepsilon$ leaves the ideal edge factor at 2. The binding lies below the optical-phonon energy of about 36 meV, so the lattice screens most of the orbit. A Haken-type interpolation between 11 at short range and 13 at long range, with masses 0.067 and $0.2\,m_0$, gives about 19 meV in the ideal sheet. In the 10 nm well it gives 10.1 instead of 9.5 meV, and the edge factor moves from 1.38 to about 1.40.
- **Light holes.** With growth-direction masses of 0.35 and $0.09\,m_0$ and infinite barriers, a second step begins about 31 meV above the first. Valence barriers of 100 to 200 meV, with the same masses inside and outside the well, reduce this to 13 to 17 meV. The light-hole exciton peak lies one binding energy below that step. For a binding like the 9.5 meV above, it falls 4 to 7 meV above the heavy-hole edge, so at a 4 meV half width it overlaps the plateau itself, and the slow decay of $S$ is not seen alone.
- **In-plane field.** The scale $\mathrm{Ry}/ea_x$ is 2.9 kV/cm. This is the scale for the lowest state. Classically, the saddle of $-2/r-Fx$ lies at $-2\sqrt{2F}$ and drops below level $-1/\nu^2$ at $F=1/8\nu^4$ in these units. That is about 5.9 kV/cm for $n=0$, but only 0.07 kV/cm for $n=1$ and 0.009 kV/cm for $n=2$, so much weaker fields already remove the series near the edge.
- **Carriers.** At 300 K and $10^{11}\ \mathrm{cm^{-2}}$, ideal-gas filling at the band bottom is 13% for electrons of mass $0.067\,m_0$ and 4.5% for holes of $0.2\,m_0$. Blocking alone multiplies free-pair edge absorption by about 0.83; carrier screening is additional.
- **Band curvature.** The ratio of ideal binding to gap is 1.1%, which suggests that mixing across the gap bends the bands little on this scale. Mixing of heavy and light holes is governed by their splitting instead. With the finite barriers above, that splitting is close to the ideal binding, so this mixing can matter and is not included here.

In an atomically thin layer, the sheet's own polarization weakens the attraction at short range. For the potential $-(\pi/r_0)[H_0(r/r_0)-Y_0(r/r_0)]$, with $H_0$ the Struve function, $Y_0$ the Bessel function of the second kind and $r_0$ the screening length in units of $a_x$, the edge factor is 1.27 at $r_0=1$ and 1.17 at $r_0=10$. An implementation for such a layer should compute $C$ from the zero-energy solution of its actual potential and use $(2/\pi)/C^2$ as the plateau close to the edge on both sides. The start $-1/N^2$ belongs to the pure Coulomb form. For another potential, the plateau should start where its height times its width equals the strength of the omitted peaks: at $r_0=10$ and $N=2$ this is $-0.080$ Ry, not $-0.25$ Ry. Above the edge the factor must be computed as a function of energy; at $r_0=10$ it has already fallen to 1.06 at 1 Ry. The numerical output below lists most of the values used here.

## Values computed for the example and the checks

```
Input: mass 0.05 m0, eps 13.0, gap 1.5 eV
Input: width 10.0 nm, index 3.6, Kane 25.0 eV
Input: half width 4.0 meV = 0.994 Ry
Excitonic Rydberg: 4.025 meV
Excitonic Bohr radius: 13.76 nm
Free step, formula: 0.5307 %
Free step, driven pairs: 0.5299 %
Edge absorption, factor 2: 1.0614 %
n=0: E -16.101 meV, weight 32.0000 Ry, area 0.6836 meV
n=1: E -1.789 meV, weight 1.1852 Ry, area 0.0253 meV
n=2: E -0.644 meV, weight 0.2560 Ry, area 0.0055 meV
n=3: E -0.329 meV, weight 0.0933 Ry, area 0.0020 meV
Edge factor by integration: 2.00001
S at 0.1 Ry (0.40 meV): 2.00000
S at 1 Ry (4.03 meV): 1.99627
S at 10 Ry (40.25 meV): 1.75883
S at 100 Ry (402.54 meV): 1.30422
Cell average, n=1: 1.5802
Cell average, n=2: 1.8432
Cell average, n=5: 1.9671
Mean strength above -1/2^2 Ry: 1.88963
Mean strength above -1/5^2 Ry: 1.98045
Mean strength above -1/10^2 Ry: 1.99503
Broadened F, gamma = 0.05 Ry:
  E = -0.3 Ry: F = 1.18871
  E = -0.2 Ry: F = 1.64069
  E = -0.1 Ry: F = 1.95643
  E = +0.0 Ry: F = 2.00133
  E = +0.1 Ry: F = 2.00138
Ripple amplitude at -0.1 Ry: 0.05334
Broadened F, example half width:
  E = -16.10 meV: F = 10.4283, absorbed 5.534 %
  E = -4.03 meV: F = 1.8645, absorbed 0.989 %
  E = +0.00 meV: F = 2.0362, absorbed 1.081 %
  E = +4.03 meV: F = 2.0468, absorbed 1.086 %
Peak with sheet back-action: 5.240 %
Binding, ideal sheet: 16.10 meV
Binding, finite well: 9.46 meV
  basis shift 36 to 50: 2.3e-04 meV
Weight n=0, finite well: 10.093 Ry
Edge factor, finite well: 1.3799
Bound-side average n=5, finite well: 1.3850
Edge factor, sheet screening length 1 a: 1.2655
Edge factor, sheet screening length 10 a: 1.1708
Binding with eps 11: 22.49 meV
Nonparabolicity, binding/gap: 1.07 %
Light-hole onset (0.35, 0.09 m0): 31.0 meV
In-plane field scale Ry/(e a): 2.93 kV/cm
Thermal energy at 300 K: 25.85 meV
Edge filling, 1e11 cm^-2, 0.067 m0: 12.9 %
Edge filling, 1e11 cm^-2, 0.2 m0: 4.5 %
```
